**Perimeter recombination current and size scaling in micro-LED mesas**

**Statement**

A circular mesa of radius R, area A = πR² and perimeter P = 2πR is forward biased at V. Let JA be its areal current density and JP its edge current per unit length. Then

I/A = JA + (P/A) JP = JA (1 + Rc/R), Rc = 2JP/JA,

JP = q ni s0 Ls exp(qV/2kT), s0 = 1/[√r/sp + 1/(√r sn)] ≤ √(sn sp)/2.

The perimeter carries more than half the current when R < Rc.

Here ns and ps are the electron and hole densities at the sidewall, r = ns/ps, sn and sp are the surface capture velocities, ni is the intrinsic density, and Ls is the height of the recombining sidewall strip.

Premises: Boltzmann statistics; steady state; quasi-Fermi levels separated by qV throughout the active layer and up to the sidewall; r independent of V; ns and ps large enough that re-emission from the surface states can be dropped.

**Proof**

Let f be the electron occupancy of the surface states. Equal electron and hole capture gives

Us = sn ns (1 − f) = sp ps f, hence r = (sp/sn) f/(1 − f).

A change δσ in surface-state charge density changes f by |δσ|/(qNs), where Ns is the areal density of states. Since d ln r/df = 1/[f(1 − f)], both f and r are pinned when |δσ|/(qNs) ≪ f(1 − f).

With u = exp(qV/2kT), the product nsps = ni²u² gives ns = ni u√r and ps = ni u/√r. Eliminating f yields Us = s0 ni u. Multiplication by qLs gives JP, and P/A = 2/R gives the size law.

**Limits of the pinning ratio**

Put ρ = r sn/sp. Then s0 = √(sn sp) √ρ/(1 + ρ).

- Small ρ: s0 ≈ sn√r (1 − ρ).
- Large ρ: s0 ≈ (sp/√r)(1 − 1/ρ).
- Near ρ = 1: s0 ≈ ½√(sn sp) [1 − (ln ρ)²/8].

The crossover ρ = 1 is the maximum, where f = 1/2.

**Limits of the bias**

Restore re-emission through the Shockley–Read–Hall densities n1 and p1, with n1p1 = ni², and hold r fixed. Then

Us = s0 ni (u² − 1)/(u + b), b = s0[n1/(ni sp) + p1/(ni sn)].

- Large u: Us ≈ s0 ni u (1 − b/u).
- Small v = qV/kT: Us ≈ s0 ni [v/(1 + b)] [1 + bv/(2(1 + b))].

For b > 1, the two terms of the denominator cross at u = b.

**Dimensional analysis of an InGaN micro-LED**

Take a model active layer of thickness d with equal electron and hole densities n = ni u in its interior. Its volume recombination rate is n/τ + Bn², and Ls = d. Then

J = I/A = qdn (1/τ + Bn + 2s0/R).

The quantity J/(qdn) is a rate. Scaled by τ, it depends on two dimensionless groups:

Jτ/(qdn) = 1 + x + y, x = Bτn, y = 2s0τ/R.

Three crossovers follow:

- Areal nonradiative and radiative currents are equal at n = 1/(Bτ).
- Perimeter and areal nonradiative currents are equal at R = 2s0τ.
- Perimeter and radiative currents are equal at nR = 2s0/B.

The critical radius is Rc = 2s0τ/(1 + x).

- Small x: Rc ≈ 2s0τ(1 − x), with a bias-independent leading term.
- Large x: Rc ≈ [2s0/(Bn)](1 − 1/x), with a leading term falling as exp(−qV/2kT).

At fixed bias, a large mesa has J ≈ JA, with relative correction Rc/R. A small mesa has J ≈ 2JP/R, with relative correction R/Rc. The logarithmic slope d ln I/d ln R = (2R + Rc)/(R + Rc) runs from 1 for small R to 2 for large R.

Radiative current equals the sum of the other two when x = 1 + y, at

Vh = (2kT/q) ln[(1 + y)/(Bτni)].

Relative to a wide mesa, the shift is (2kT/q) ln(1 + y). It tends to (2kT/q)y for small y and to (2kT/q)(ln y + 1/y) for large y.

**Numbers**

The temperature is 300 K. All model parameters are assumed: sn = 10⁴ cm/s, sp = 2 × 10³ cm/s, r = 2, τ = 100 ns, B = 5 × 10⁻¹¹ cm³/s, ni = 10⁻⁴ cm⁻³ and d = 3 nm.

They give s0 = 1290 cm/s, against a maximum of 2240 cm/s. The low-injection critical radius is 2s0τ = 2.57 µm. Areal radiative and nonradiative currents cross at 2.54 V.

At 2.4 V, Rc = 2.40 µm; at 2.6 V, Rc = 0.578 µm.

| Mesa diameter (µm) | Perimeter share at 2.4 V (%) | Perimeter share at 2.6 V (%) | J at 2.6 V (A/cm²) |
|---|---|---|---|
| 2 | 70.6 | 36.6 | 2.33 |
| 5 | 49.0 | 18.8 | 1.82 |
| 8 | 37.5 | 12.6 | 1.69 |

At the lower bias the smallest mesa is perimeter dominated and the two larger ones are not. At the higher bias none of the three is. For the smallest mesa, Vh lies 65.8 mV above its wide-mesa value.